# Voltage on the Neighbour of a Shorted Bond in a Capacitor Network: test program

```python
# RESULT UNDER TEST: in an infinite square network of equal capacitors C under a
# uniform field along x (drop V0 on each x-bond), an ideal short of one x-bond
# makes the drop on the adjacent collinear bond (4/pi) V0.
# R(m,n): C times potential difference per unit charge sent from (0,0) to (m,n).
# K(d): drop on an x-bond, times C, per unit charge pair on the ends of an x-bond
# d places away on the same line. Network voltages are in units of V0.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad, dblquad
from scipy.special import ive
from scipy import constants as const

pi = np.pi
FACTOR = 4 / pi


def network_voltages(cap_x, cap_y, short=None):
    """Drops in a finite network between two electrodes held at fixed potentials.
    A short merges two interior nodes, or ties a node to the electrode it touches."""
    length, width = cap_x.shape
    node = np.arange((length + 1) * width).reshape(length + 1, width)
    start = np.r_[node[:-1].ravel(), node[1:-1, :-1].ravel()]
    end = np.r_[node[1:].ravel(), node[1:-1, 1:].ravel()]
    cap = np.r_[cap_x.ravel(), cap_y.ravel()]
    bond = np.arange(cap.size)
    one = np.ones(cap.size)
    incidence = sp.csr_matrix((np.r_[one, -one], (np.r_[bond, bond],
                              np.r_[start, end])), shape=(cap.size, node.size))
    held = np.zeros(node.shape, dtype=bool)
    held[0] = held[-1] = True
    fixed = np.zeros(node.size)
    fixed[node[0]] = length
    label = node.copy()
    if short is not None:
        i, j = short
        if i == 0:
            held[1, j] = True
            fixed[node[1, j]] = length
        elif i == length - 1:
            held[i, j] = True
        else:
            label[i + 1, j] = label[i, j]
    free = node[~held]
    names, unknown = np.unique(label[~held], return_inverse=True)
    expand = sp.csr_matrix((np.ones(free.size), (free, unknown.ravel())),
                           shape=(node.size, names.size))
    stiffness = incidence.T @ sp.diags(cap) @ incidence
    matrix = (expand.T @ stiffness @ expand).tocsc()
    solution = spsolve(matrix, -(expand.T @ (stiffness @ fixed)))
    drop = incidence @ (expand @ solution + fixed)
    nx = length * width
    return drop[:nx].reshape(length, width), drop[nx:].reshape(length - 1, width - 1)


def uniform(length, width):
    return np.ones((length, width)), np.ones((length - 1, width - 1))


def centre_values(length, kappa=None):
    """Neighbour, side and transverse drops and charge leaving the end node."""
    c = (length - 1) // 2
    cx, cy = uniform(length, length)
    if kappa is None:
        vx, vy = network_voltages(cx, cy, (c, c))
    else:
        cx[c, c] = kappa
        vx, vy = network_voltages(cx, cy)
    charge = vx[c + 1, c] + vy[c, c] - vy[c, c - 1]
    return np.array([vx[c + 1, c], vx[c, c + 1], vy[c, c], charge])


def extrapolate(small, large, n_small, n_large):
    return (n_large**2 * large - n_small**2 * small) / (n_large**2 - n_small**2)


# Lattice integrals: double quadrature from the definition, and single quadrature
def r_definition(m, n):
    def integrand(y, x):
        top = np.sin((m * x + n * y) / 2)**2 + np.sin((m * x - n * y) / 2)**2
        return top / (2 * np.sin(x / 2)**2 + 2 * np.sin(y / 2)**2)
    return dblquad(integrand, 0, pi, 0, pi, epsabs=1e-7, epsrel=1e-7)[0] / pi**2


def r_axis(m):
    def integrand(k):
        return (2 * np.sin(m * k / 2)**2
                / (np.sqrt(2) * np.sin(k / 2) * np.sqrt(3 - np.cos(k))))
    return quad(integrand, 0, pi, limit=200, epsabs=1e-12)[0] / pi


r10, r20, r11 = r_definition(1, 0), r_definition(2, 0), r_definition(1, 1)
assert abs(r10 - 0.5) < 2e-6
assert abs(r20 - (2 - 4 / pi)) < 2e-6
assert abs(r11 - 2 / pi) < 2e-6
R = np.array([r_axis(m) for m in range(13)])
assert abs(R[1] - 0.5) < 1e-9 and abs(R[2] - (2 - 4 / pi)) < 1e-9
K = np.array([(R[d + 1] + R[abs(d - 1)]) / 2 - R[d] for d in range(12)])

# Main result and companion bonds from finite networks without Green functions
raw41, raw81 = centre_values(41), centre_values(81)
limit = extrapolate(raw41, raw81, 41, 81)
expected = np.array([FACTOR, 2 - 4 / pi, 1 - 2 / pi, 2.0])
assert np.max(np.abs(limit - expected)) < 1e-5

# Partial short: the bond keeps a finite capacitance kappa*C
kappa = 10.0
partial = 1 + (FACTOR - 1) * (kappa - 1) / (kappa + 1)
partial_net = extrapolate(centre_values(41, kappa), centre_values(81, kappa), 41, 81)
assert abs(partial_net[0] - partial) < 1e-5

# Far excess on the axis
far_exact = -K[10] / K[0]
far_law = 1 / (pi * 10**2)
assert abs(far_exact / far_law - 1) < 0.02


# Rows of collinear shorts
def tip_factor(coupling, shorted, tip):
    charges = np.linalg.solve(coupling[np.ix_(shorted, shorted)], np.ones(len(shorted)))
    return 1 - coupling[tip, shorted] @ charges


index = np.arange(12)
K_infinite = K[np.abs(index[:, None] - index[None, :])]
row_tip = [tip_factor(K_infinite, list(range(n)), n) for n in range(1, 11)]
assert abs(row_tip[0] - FACTOR) < 1e-8


# Network between electrodes, unbounded sideways in one or two directions
def gap_coupling(bonds, side_dimensions, mesh):
    s = 2 - 2 * np.cos(2 * pi * np.arange(mesh) / mesh)
    if side_dimensions == 2:
        s = (s[:, None] + s[None, :]).ravel()
    n = bonds - 1
    line = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    green = np.linalg.inv(line[None] + s[:, None, None] * np.eye(n)).mean(axis=0)
    difference = np.eye(bonds, n, k=-1) - np.eye(bonds, n)
    return difference @ green @ difference.T


n_gap = 9
gap_2d = gap_coupling(n_gap, 1, 128)
gap_3d = gap_coupling(n_gap, 2, 64)
middle = n_gap // 2
gap_mid_2d = tip_factor(gap_2d, [middle], middle + 1)
gap_edge_2d = tip_factor(gap_2d, [0], 1)
gap_mid_3d = tip_factor(gap_3d, [middle], middle + 1)
wide_x, wide_y = uniform(n_gap, 101)
check_mid = network_voltages(wide_x, wide_y, (middle, 50))[0][middle + 1, 50]
check_edge = network_voltages(wide_x, wide_y, (0, 50))[0][1, 50]
assert abs(check_mid - gap_mid_2d) < 1e-6
assert abs(check_edge - gap_edge_2d) < 1e-6
# reflection: in a wide gap, a short at an electrode acts as two collinear shorts
edge_wide_gap = tip_factor(gap_coupling(81, 1, 512), [0], 1)
assert abs(edge_wide_gap - row_tip[1]) < 2e-3


# Cubic network: integral over t = exp(s); the part beyond t = 1e6 is below 1e-9
def r_cubic(m):
    def integrand(s):
        t = np.exp(s)
        return t * ive(0, t)**2 * (ive(0, t) - ive(m, t))
    return quad(integrand, -25, np.log(1e6), limit=300)[0]


r1_cubic, r2_cubic = r_cubic(1), r_cubic(2)
assert abs(r1_cubic - 1 / 3) < 1e-6
cubic = 2 - r2_cubic / (2 * r1_cubic)
cubic_gap = tip_factor(gap_coupling(31, 2, 64), [15], 16)
assert abs(cubic_gap - cubic) < 2e-3

# Worked example: round model parameters. The boundary capacitance, charge and
# fields hold for metallic grains. At the resistivity below, depletion inside the
# grains would take roughly 40-76 % of the 1 V; it is neglected here.
grain = 1e-6            # m
boundary = 20e-9        # m
eps_rel = 200.0
v0 = 1.0                # V per boundary
withstand = 0.8e8       # V/m, assumed
life_exponent = 3.0     # lifetime ~ voltage**(-life_exponent), assumed
resistivity = 1e-2      # ohm m, grain interior
eps_around = 10.0       # relative permittivity around the film
barrier = 1.0           # eV
eps_optical = 5.0
beta = 7e9              # V m^5 / C^3 in E = D/eps + beta D^3
spread = 0.2            # half-width of uniform relative capacitance spread

eps = eps_rel * const.epsilon_0
capacitance = eps * grain**2 / boundary
v_neighbour = FACTOR * v0
f0, f1 = v0 / boundary, v_neighbour / boundary
charge_moved = 2 * capacitance * v0
life_ratio = FACTOR**(-life_exponent)
first_over = next(n for n, f in enumerate(row_tip, 1) if f * f0 > withstand)
stray_ratio = eps_around * const.epsilon_0 * grain / capacitance
charging_time = resistivity / grain * capacitance


# Permittivity falling with field: self-consistent network solution
def relative_capacitance(v):
    field = np.maximum(np.abs(v), 1e-5) * f0
    p, q = 1 / (eps * beta), field / beta
    d = 2 * np.sqrt(p / 3) * np.sinh(np.arcsinh(1.5 * q / p * np.sqrt(3 / p)) / 3)
    assert np.max(np.abs((d / eps + beta * d**3) / field - 1)) < 1e-6
    return d / (eps * field)


size, c = 41, 20
cx, cy = uniform(size, size)
previous = 0.0
for _ in range(60):
    vx, vy = network_voltages(cx, cy, (c, c))
    change = abs(vx[c + 1, c] - previous)
    previous = vx[c + 1, c]
    if change < 1e-9:
        break
    cx, cy = relative_capacitance(vx), relative_capacitance(vy)
assert change < 1e-9
nonlinear = previous
cap_drop = float(relative_capacitance(np.array([1.0]))[0])

# Random spread of boundary capacitances
rng = np.random.default_rng(7)
after, ratio = [], []
for _ in range(150):
    cx = rng.uniform(1 - spread, 1 + spread, (size, size))
    cy = rng.uniform(1 - spread, 1 + spread, (size - 1, size - 1))
    before = network_voltages(cx, cy)[0][c + 1, c]
    now = network_voltages(cx, cy, (c, c))[0][c + 1, c]
    after.append(now)
    ratio.append(now / before)

# Leakage across the neighbour boundary
e, me, hbar, kb = const.e, const.m_e, const.hbar, const.k
lowering = np.sqrt(e * f1 / (4 * pi * eps_optical * const.epsilon_0))  # eV


def thermionic(temperature):
    a = e * me * kb**2 / (2 * pi**2 * hbar**3)
    return a * temperature**2 * np.exp(-(barrier - lowering) * e / (kb * temperature))


def thermionic_integral(temperature):
    x0 = (barrier - lowering) * e / (kb * temperature)
    supply = quad(lambda x: np.log1p(np.exp(-x0 - x)) * np.exp(x0), 0, 60)[0]
    return e * me * (kb * temperature)**2 / (2 * pi**2 * hbar**3) * supply * np.exp(-x0)


leak = {t: thermionic(t) for t in (300, 400)}
for t in leak:
    assert abs(thermionic_integral(t) / leak[t] - 1) < 1e-6
hold = {t: eps * f1 / leak[t] for t in leak}
phi = barrier * e
exponent = 4 * np.sqrt(2 * me) * phi**1.5 / (3 * hbar * e * f1)
exit_point = barrier / f1
assert exit_point < boundary
action = quad(lambda u: 2 * np.sqrt(2 * me * phi * (1 - u)) / hbar * exit_point, 0, 1)[0]
assert abs(action / exponent - 1) < 1e-6
log_tunnel = np.log10(e**3 * f1**2 / (16 * pi**2 * hbar * phi) * 1e-4) - exponent / np.log(10)

MV = 1e8  # V/m in one MV/cm
print(f"R(1,0) by double quadrature = {r10:.6f}")
print(f"R(2,0) by double quadrature = {r20:.6f}")
print(f"R(1,1) by double quadrature = {r11:.6f}")
print(f"K(0), K(1) = {K[0]:.6f}, {K[1]:.6f}")
print(f"4/pi = {FACTOR:.6f}; rise = {100*(FACTOR-1):.2f} %")
print(f"neighbour/V0, 41x41 network = {raw41[0]:.6f}")
print(f"neighbour/V0, 81x81 network = {raw81[0]:.6f}")
print(f"neighbour/V0, extrapolated = {limit[0]:.6f}")
print(f"side bond/V0, extrapolated = {limit[1]:.6f}")
print(f"transverse bond/V0, extrapolated = {limit[2]:.6f}")
print(f"charge through short/(C V0) = {limit[3]:.6f}")
print(f"partial short, kappa = {kappa:.0f}: factor = {partial:.4f}")
print(f"excess/V0 at d=10: exact {far_exact:.6f}, far law {far_law:.6f}")
print("tip factors, rows of 1-5 shorts = " + ", ".join(f"{x:.4f}" for x in row_tip[:5]))
print(f"grain size = {grain*1e6:.1f} um; boundary = {boundary*1e9:.0f} nm")
print(f"relative permittivity = {eps_rel:.0f}; V0 = {v0:.2f} V")
print(f"boundary capacitance = {capacitance*1e15:.2f} fF")
print(f"neighbour voltage = {v_neighbour:.4f} V")
print(f"boundary field before = {f0/MV:.3f} MV/cm")
print(f"neighbour field after = {f1/MV:.3f} MV/cm")
print(f"charge through short = {charge_moved*1e15:.1f} fC = {charge_moved/e:.3e} e")
print(f"lifetime ratio, exponent {life_exponent:.0f} = {life_ratio:.3f}")
print(f"assumed withstand field = {withstand/MV:.2f} MV/cm")
print(f"shorts in row for tip above withstand, infinite network = {first_over}")
print(f"boundaries across gap = {n_gap}; gap voltage = {n_gap*v0:.1f} V")
print(f"factor in gap, short in middle = {gap_mid_2d:.4f}")
print(f"factor in gap, short at electrode = {gap_edge_2d:.4f}")
print(f"factor in infinite cubic network = {cubic:.4f}")
print(f"factor in cubic gap, short in middle = {gap_mid_3d:.4f}")
print(f"capacitance spread = +/-{100*spread:.0f} % (uniform), {len(after)} samples")
print(f"neighbour/V0 with spread: mean {np.mean(after):.3f}, s.d. {np.std(after):.3f}")
print(f"after/before with spread: mean {np.mean(ratio):.3f}, s.d. {np.std(ratio):.3f}")
print(f"nonlinearity beta = {beta:.1e} V m^5/C^3")
print(f"charge/voltage ratio at V0 / low-field value = {cap_drop:.3f}")
print(f"factor with falling permittivity, 41x41 = {nonlinear:.4f}")
print(f"surrounding relative permittivity = {eps_around:.0f}")
print(f"stray/boundary capacitance, without shape factor = {stray_ratio:.1e}")
print(f"grain resistivity (depletion neglected) = {resistivity*100:.1f} ohm cm")
print(f"grain charging time = {charging_time*1e9:.2f} ns")
print(f"barrier = {barrier:.2f} eV; optical permittivity = {eps_optical:.0f}")
print(f"image lowering of barrier = {lowering:.3f} eV")
for t in leak:
    print(f"thermionic leakage at {t} K = {leak[t]*1e-4:.2e} A/cm2")
    print(f"charge / thermionic leakage at {t} K = {hold[t]:.2e} s")
print(f"cold tunnelling exponent = {exponent:.1f}")
print(f"log10 of tunnel current in A/cm2 = {log_tunnel:.1f}")
print("OK")
```

It prints:

```
R(1,0) by double quadrature = 0.500000
R(2,0) by double quadrature = 0.726760
R(1,1) by double quadrature = 0.636620
K(0), K(1) = 0.500000, -0.136620
4/pi = 1.273240; rise = 27.32 %
neighbour/V0, 41x41 network = 1.273998
neighbour/V0, 81x81 network = 1.273434
neighbour/V0, extrapolated = 1.273239
side bond/V0, extrapolated = 0.726761
transverse bond/V0, extrapolated = 0.363380
charge through short/(C V0) = 2.000000
partial short, kappa = 10: factor = 1.2236
excess/V0 at d=10: exact 0.003217, far law 0.003183
tip factors, rows of 1-5 shorts = 1.2732, 1.5039, 1.7053, 1.8859, 2.0508
grain size = 1.0 um; boundary = 20 nm
relative permittivity = 200; V0 = 1.00 V
boundary capacitance = 88.54 fF
neighbour voltage = 1.2732 V
boundary field before = 0.500 MV/cm
neighbour field after = 0.637 MV/cm
charge through short = 177.1 fC = 1.105e+06 e
lifetime ratio, exponent 3 = 0.484
assumed withstand field = 0.80 MV/cm
shorts in row for tip above withstand, infinite network = 3
boundaries across gap = 9; gap voltage = 9.0 V
factor in gap, short in middle = 1.2904
factor in gap, short at electrode = 1.5176
factor in infinite cubic network = 1.3705
factor in cubic gap, short in middle = 1.3728
capacitance spread = +/-20 % (uniform), 150 samples
neighbour/V0 with spread: mean 1.266, s.d. 0.083
after/before with spread: mean 1.276, s.d. 0.026
nonlinearity beta = 7.0e+09 V m^5/C^3
charge/voltage ratio at V0 / low-field value = 0.923
factor with falling permittivity, 41x41 = 1.2889
surrounding relative permittivity = 10
stray/boundary capacitance, without shape factor = 1.0e-03
grain resistivity (depletion neglected) = 1.0 ohm cm
grain charging time = 0.89 ns
barrier = 1.00 eV; optical permittivity = 5
image lowering of barrier = 0.135 eV
thermionic leakage at 300 K = 3.23e-08 A/cm2
charge / thermionic leakage at 300 K = 3.49e+02 s
thermionic leakage at 400 K = 2.46e-04 A/cm2
charge / thermionic leakage at 400 K = 4.59e-02 s
cold tunnelling exponent = 107.3
log10 of tunnel current in A/cm2 = -40.8
OK
```
